\section*{Effective $Z^*D$ of a copper line with parallel diffusion paths}

\paragraph{What is claimed, and in which convention.}
A copper line of width $w$ and height $h$ runs along $x$. A liner covers its sidewalls and bottom, and a cobalt cap covers its top. The grains are columns that span the height. Their bases are squares of side $d$, with sides parallel and perpendicular to the line. The field $E$ points along $+x$, $e>0$ is the elementary charge, and an atom in path $k$ feels the force $Z_k eE$. A negative $Z_k$ therefore means drift against the electric current. With $C$ atoms per volume and $J$ the atomic flux averaged over the area $wh$, the effective product is defined by
\begin{equation}
J=\frac{C\,eE}{kT}\,(Z^*D)_{\rm eff}. \label{def}
\end{equation}
The paths are the lattice ($L$), the grain boundaries ($gb$), the liner interface ($i$) and the cap interface ($s$). The last three are slabs of thickness $\delta_k$. For $d\ll w$ the claim is
\begin{equation}
(Z^*D)_{\rm eff}=Z_LD_L+Z_{gb}D_{gb}\frac{\delta_{gb}}{d}
+Z_iD_i\delta_i\left(\frac2w+\frac1h\right)+Z_sD_s\frac{\delta_s}{h}. \label{main}
\end{equation}
Write this as $M=\sum_k M_k$ with $M_k=g_kZ_kD_k$, where $g_L=1$ and the other $g_k$ are the geometric factors in \eqref{main}. With $D_k=D_{k0}e^{-Q_k/kT}$ and the weighted prefactor $A_k=g_kZ_kD_{k0}$, two further claims are
\begin{equation}
kT_\times=\frac{Q_1-Q_2}{\ln(A_1/A_2)},\qquad
Q_{\rm app}=\sum_k f_kQ_k,\quad f_k=\frac{M_k}{M}. \label{more}
\end{equation}
Here $T_\times$ is the temperature at which paths 1 and 2 carry equal flux, and $Q_{\rm app}=-d\ln|M|/d\beta$ with $\beta=1/kT$.

\paragraph{Premises shared by both derivations.}
The field and the atomic density are the same in every path. No gradient of stress or composition adds a second force. All $Z_k$ have one sign, and $Z_k$, $D_{k0}$, $Q_k$ and the dimensions do not depend on temperature. The slabs are thin, so products of two thicknesses are dropped where slabs meet. Across its own plane, a grain boundary passes the lattice flux unchanged.

\section*{First route: count the flux through a cross-section}

\paragraph{Gap: from force to flux in one path.}
The Nernst--Einstein relation gives an atom in path $k$ the mobility $D_k/kT$. Its drift velocity is the mobility times the force, so the local flux is
\begin{equation}
J_k=C\,\frac{D_k}{kT}\,Z_keE . \label{local}
\end{equation}
Each path has its own charge as well as its own diffusivity. The quantity that adds is therefore the product $Z_kD_k$. An average $Z^*$ multiplied by an average $D$ would be a different number in general.

\paragraph{Gap: where the geometric factors come from.}
The atoms that cross the section per unit time are $\sum_k J_ka_k$, where $a_k$ is the area of path $k$ in the section. Division by $wh$ gives the mean flux.

The liner touches two sidewalls and the bottom, so
\begin{equation}
\frac{a_i}{wh}=\frac{(2h+w)\delta_i}{wh}=\delta_i\left(\frac2w+\frac1h\right).
\end{equation}
The cap touches the top, so $a_s/(wh)=w\delta_s/(wh)=\delta_s/h$.

Across the width stand $w/d$ grains, and between them $w/d-1$ boundaries parallel to the line. Each has the area $h\delta_{gb}$, hence
\begin{equation}
\frac{a_{gb}}{wh}=\delta_{gb}\left(\frac1d-\frac1w\right)
=\frac{\delta_{gb}}{d}\left(1-\frac dw\right). \label{count}
\end{equation}
The lattice fills the remaining fraction $1-\varphi$, with
\begin{equation}
\varphi=\delta_{gb}\left(\frac1d-\frac1w\right)+\delta_i\left(\frac2w+\frac1h\right)+\frac{\delta_s}{h}.
\end{equation}
Insertion of these fractions and of \eqref{local} into the mean flux, and comparison with \eqref{def}, give
\begin{equation}
M_{\rm count}=(1-\varphi)Z_LD_L+\left(1-\frac dw\right)\frac{\delta_{gb}}{d}Z_{gb}D_{gb}+M_i+M_s . \label{full}
\end{equation}

\paragraph{Gap: what is lost on the way to the short formula.}
Equation \eqref{main} replaces both brackets in \eqref{full} by 1. The relative change is
\begin{equation}
\frac{M-M_{\rm count}}{M}=\varphi f_L+\frac dw f_{gb}\le\max\left(\varphi,\frac dw\right), \label{bound}
\end{equation}
because the shares $f_k$ are not negative and $f_L+f_{gb}\le1$. The two conditions $d\ll w$ and $\varphi\ll1$ therefore suffice. It is not necessary that the lattice be slow. This completes the first derivation of \eqref{main}.

\paragraph{Gap: why $1/d$ and not $2/d$.}
Square columns have a boundary length of $2/d$ per unit base area. Half of it runs across the line, where the field has no component along the boundary, and the other half gives $1/d$.

Hexagonal columns give the same factor inside a wide line if $d$ is the distance between opposite flat sides. One cell has the base area $\sqrt3d^2/2$ and owns three edges of length $d/\sqrt3$. An edge at angle $\theta$ to the field has the driving field $E\cos\theta$, and its flux has the $x$ component proportional to $\cos^2\theta$. The three directions differ by $60^\circ$, and their squared cosines sum to $3/2$. Thus
\begin{equation}
\frac{\delta_{gb}\,(d/\sqrt3)\,(3/2)}{\sqrt3\,d^2/2}=\frac{\delta_{gb}}{d}. \label{hex}
\end{equation}
No atoms pile up where three edges meet. The outward directions there differ by $120^\circ$, and their cosines sum to zero.

\paragraph{Gap: the crossover and its direction.}
Equal fluxes mean $A_1e^{-Q_1/kT}=A_2e^{-Q_2/kT}$. Division and a logarithm give $\ln(A_1/A_2)=(Q_1-Q_2)/kT$, which is the first part of \eqref{more}. A positive temperature results if $Q_1-Q_2$ and $\ln(A_1/A_2)$ have the same sign and neither is zero. Let $Q_1>Q_2$. The ratio $M_1/M_2=(A_1/A_2)e^{-(Q_1-Q_2)/kT}$ rises with temperature, so path 1 carries more than path 2 above $T_\times$ and less below it.

The prefactors contain the geometry. For grain boundaries against the cap,
\begin{equation}
\frac{A_{gb}}{A_s}=\frac{Z_{gb}D_{gb0}\,\delta_{gb}\,h}{Z_sD_{s0}\,\delta_s\,d}. \label{ratio}
\end{equation}
If $Q_{gb}>Q_s$ and this ratio exceeds 1, smaller grains lower the crossover temperature.

\paragraph{Gap: the apparent activation energy.}
Differentiation of $M=\sum_kA_ke^{-\beta Q_k}$ gives
\begin{equation}
-\frac{d\ln|M|}{d\beta}=\frac{\sum_kQ_kA_ke^{-\beta Q_k}}{\sum_kA_ke^{-\beta Q_k}}=\sum_kf_kQ_k ,
\end{equation}
which is the second part of \eqref{more}. A second differentiation gives
\begin{equation}
\frac{dQ_{\rm app}}{d\beta}=-\left(\sum_kf_kQ_k^2-Q_{\rm app}^2\right)\le0 . \label{curv}
\end{equation}
The bracket is the variance of the $Q_k$ under the weights $f_k$. Hence $Q_{\rm app}$ does not fall as the line is heated.

The definition refers to $M$. The flux has the extra factor $\beta$ in \eqref{def}, so at fixed $E$ the slope of its logarithm is
\begin{equation}
-\frac{d\ln|J|}{d\beta}=Q_{\rm app}-kT. \label{fluxslope}
\end{equation}

\section*{Second route: follow one atom}

\paragraph{Gap: how long the atom stays in each path.}
Now let one marked atom jump among the sites of a line that is periodic along $x$. Jumps across the line connect sites $i$ and $j$ with the rate $\kappa_{ij}$. All sites have the same free energy, so detailed balance requires $\kappa_{ij}=\kappa_{ji}$. Along the line, a site in path $k$ has the forward rate $r_k^+$ and the backward rate $r_k^-$. If $i-$ and $i+$ denote its neighbours behind and ahead, the occupation probability obeys
\begin{equation}
\frac{dP_i}{dt}=\sum_j\kappa_{ij}(P_j-P_i)+r_k^+P_{i-}+r_k^-P_{i+}-(r_k^++r_k^-)P_i .
\end{equation}
A uniform $P_i$ makes the right side zero, with or without the bias. Every site can be reached from every other, so this stationary state is unique, and over a long time the atom spends equal times on all sites. The fraction of time in path $k$ is its fraction of sites, $p_k$. The exchange rates set how long it takes to reach this average, but they do not enter its value.

\paragraph{Gap: the drift in one path from jump rates.}
Let the jump length along $x$ be $a_k$, and let the force tilt the barrier symmetrically:
\begin{equation}
r_k^\pm=\Gamma_k\exp\left(\pm\frac{Z_keEa_k}{2kT}\right).
\end{equation}
Without a field, the mean square displacement grows as $2\Gamma_ka_k^2t$, so $D_k=\Gamma_ka_k^2$. With the field, the mean velocity is
\begin{equation}
v_k=a_k(r_k^+-r_k^-)=2a_k\Gamma_k\sinh\frac{Z_keEa_k}{2kT}
\;\longrightarrow\;\frac{D_kZ_keE}{kT}, \label{hop}
\end{equation}
where the arrow keeps the first order in the field. The mobility has been derived here and not taken from the Nernst--Einstein relation.

\paragraph{Gap: from one atom to the line.}
Jumps across the line do not change $x$. The long-time drift velocity is therefore
\begin{equation}
V=\sum_kp_kv_k=\frac{eE}{kT}\sum_kp_kZ_kD_k . \label{walk}
\end{equation}
Since $J=CV$, comparison with \eqref{def} gives $(Z^*D)_{\rm eff}=\sum_kp_kZ_kD_k$.

It remains to count sites, and with equal site density these are volumes. A grain inside the line has the volume $d^2h$. It owns half of each of its four walls, which amounts to one full wall along the line and one across it. Sites in the wall across the line have lattice rates along $x$ by premise, so they belong to $L$. The wall along the line has the volume $dh\delta_{gb}$, hence $p_{gb}=\delta_{gb}/d$ for $d\ll w$. In a length $\ell$, the liner slab has the volume $(2h+w)\delta_i\ell$ and the cap slab $w\delta_s\ell$. Division by $wh\ell$ gives $p_i=\delta_i(2/w+1/h)$ and $p_s=\delta_s/h$. The remainder $p_L$ tends to 1 for thin slabs. Equation \eqref{main} follows a second time.

\paragraph{Gap: the crossover as an even share.}
The share $f_k=p_kv_k/V$ is the part of the net displacement that the atom gains in path $k$. Of the displacement gained in paths 1 and 2 together, path 1 supplies
\begin{equation}
\frac{f_1}{f_1+f_2}=\frac{1}{1+\exp\left[\beta(Q_1-Q_2)-\ln(A_1/A_2)\right]} .
\end{equation}
The share is one half where the exponent vanishes, that is, at $T_\times$ of \eqref{more}.

\paragraph{Gap: the activation energy without differentiating the sum.}
Compare two temperatures, with $\beta'=\beta+\Delta$. Each term changes by the factor $e^{-Q_k\Delta}$, so
\begin{equation}
\frac{M(\beta')}{M(\beta)}=\sum_kf_k(\beta)\,e^{-Q_k\Delta}. \label{two}
\end{equation}
For small $\Delta$ the right side is $1-\Delta\sum_kf_kQ_k$ to first order. The slope $-\ln[M(\beta')/M(\beta)]/\Delta$ therefore tends to $\sum_kf_kQ_k$, as claimed.

Equation \eqref{two} also holds for large $\Delta$. The exponential is convex and the weights are not negative, so Jensen's inequality gives
\begin{equation}
\frac{M(\beta')}{M(\beta)}\ge e^{-Q_{\rm app}(\beta)\Delta}. \label{jensen}
\end{equation}
A straight Arrhenius line drawn with the local slope thus never overestimates $|M|$ at another temperature.

\section*{What each route assumes}

\paragraph{First route.}
It assumes the Nernst--Einstein relation in each path and a flux that is steady from one section to the next. It needs no picture of the jumps and no exchange of atoms between paths. If the paths were sealed from each other, the sum over areas would be the same.

\paragraph{Second route.}
It assumes independent jumps with symmetric barriers, a force small enough for the linear step in \eqref{hop}, equal free energy and density of sites, and a time long enough for the atom to sample all paths. It does not assume the mobility. Sealed paths would break it, because one atom would then keep the velocity of its own path.

\section*{A model line with numbers}

\paragraph{Inputs.}
The grain size is 30 nm, the width 600 nm and the height 300 nm. The transport parameters are assumed, including a thickness of 0.5 nm for every slab, so the results belong to this model and not to measured copper. The shares are for 550 K.

\begin{center}
\begin{tabular}{lccccc}
path $k$ & $Z_k$ & $D_{k0}$ (m$^2$/s) & $Q_k$ (eV) & $g_k$ & $f_k$\\ \hline
lattice & $-$5 & 2 × 10⁻⁵ & 2.1 & 1 & 7.68 × 10⁻⁷\\
grain boundary & $-$4 & 10⁻⁶ & 1.1 & 0.0167 & 0.746\\
liner & $-$2 & 10⁻⁷ & 1.2 & 0.00333 & 9.04 × 10⁻⁴\\
cap & $-$2 & 10⁻⁷ & 0.9 & 0.00167 & 0.254
\end{tabular}
\end{center}

\paragraph{Drift.}
The sum \eqref{main} is negative, with the magnitude 7.45 × 10⁻¹⁸ m$^2$/s. In an assumed field of 300 V/m the atoms drift against the current at 4.71 × 10⁻¹⁴ m/s. For an assumed jump length of 0.25 nm, the largest argument of the hyperbolic sine in \eqref{hop} has the magnitude 3.96 × 10⁻⁶, so the linear step is justified here. The relative change \eqref{bound} made by the short formula is 0.0373, below the bound $d/w=$ 0.0500.

\paragraph{Crossover.}
Grain boundaries and cap carry equal flux at 438 K. Grains of half the size would move this to 387 K. At 550 K the boundaries carry more than the cap, and at 378 K the cap carries more than the boundaries.

\paragraph{Activation energy.}
At 550 K the weighted mean is 1.049 eV, which lies between the values of the cap and the boundaries. The slope between 550 K and 378 K is 1.006 eV, which is smaller, as \eqref{jensen} requires. Extrapolation from 550 K to 378 K with the local slope gives an $|M|$ that is too small by a factor of 1.52.